**Low-spin d5 g values and Taylor's inversion, tested against five electrons**

The program tests the relation between the g values of a low-spin d5 ion, its real hole coefficients a, b, c for yz, zx, xy, and the ligand-field splittings V and Δ in units of the one-electron spin–orbit constant λ. It builds the five-electron t2g problem in Fock space, with orbital angular momentum obtained by differentiating the orbitals. For 150 random ligand fields it asserts agreement of the energies, hole populations, g magnitudes and sign of the g product with the three-coefficient formulas. It also asserts the sum rule, the recovery of the input splittings, the change in apparent norm N² caused by a wrong sign, and the g formula with a reduced orbital moment and a varied spin g factor. For the main example, a small finite field gives the g magnitudes again. The output shows g = 1.525, 2.301, 2.874 for V = 2λ and Δ = 3λ, and the inversion returns both splittings. With an orbital reduction factor of 0.9, the ideal inversion overestimates them by about 6% and gives N² = 0.978.

## Numerical verification

```python
"""
Low-spin d5: g values from three real t2g hole coefficients, and the inverse.

Result under test (energies in units of the one-electron constant lambda > 0):
  G_i = 2 S (S - 2 a_i),  S = a + b + c,  a^2 + b^2 + c^2 = 1
  a_i = (T - G_i) / sqrt(8 T),  T = G_x + G_y + G_z
  sum rule: sum(G_i^2) + T^2 = 8 T
  orbital energies: E_i = constant - G_i / (T - G_i)
Here a, b, c are hole coefficients of yz, zx, xy.  The g values in Taylor's
sign convention are (g_x, g_y, g_z) = (-G_x, G_y, G_z).
The independent road is the five-electron problem in Fock space.
k is the orbital reduction factor, g_s the spin g factor.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

# Orbital angular momentum in the basis yz, zx, xy, by differentiation
coords = sp.symbols("x y z")
x, y, z = coords
orbitals = [y * z, z * x, x * y]
L = np.zeros((3, 3, 3), dtype=complex)
for axis in range(3):
    p, q = (axis + 1) % 3, (axis + 2) % 3
    for col, f in enumerate(orbitals):
        image = sp.expand(coords[p] * sp.diff(f, coords[q])
                          - coords[q] * sp.diff(f, coords[p]))
        poly = sp.Poly(image, *coords)
        for row, target in enumerate(orbitals):
            L[axis, row, col] = -1j * float(poly.coeff_monomial(target))

spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)
I2, I3 = np.eye(2), np.eye(3)

# Fermion operators for six spin orbitals, restricted to five electrons
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for mode in range(6):
    op = np.eye(1)
    for site in range(6):
        factor = parity if site < mode else (lower if site == mode else I2)
        op = np.kron(op, factor)
    annihilate.append(op)
number = sum(c.T @ c for c in annihilate)
sector = np.where(np.abs(np.diag(number) - 5) < 1e-9)[0]
assert len(sector) == 6
pairs = np.array([[(cp.T @ cq)[np.ix_(sector, sector)] for cq in annihilate]
                  for cp in annihilate])


def many(one_body):
    """Five-electron matrix of a one-electron operator."""
    return np.einsum("pq,pqab->ab", one_body, pairs)


SPIN_ORBIT = many(sum(np.kron(L[i], spin[i]) for i in range(3)))


def hamiltonian(levels):
    return many(np.kron(np.diag(levels), I2)) + SPIN_ORBIT


def moments(k, g_s):
    return [many(k * np.kron(L[i], I2) + g_s * np.kron(I3, spin[i]))
            for i in range(3)]


def electron_road(levels, k=1.0, g_s=2.0):
    """Energies, |g|, product of g values and hole populations."""
    energies, vectors = np.linalg.eigh(hamiltonian(levels))
    D = vectors[:, :2]
    M = [D.conj().T @ m @ D for m in moments(k, g_s)]
    gram = np.array([[2 * np.trace(u @ v).real for v in M] for u in M])
    assert np.allclose(gram, np.diag(np.diag(gram)), atol=1e-9)
    product = 4 * np.trace(M[0] @ M[1] @ M[2]).imag
    holes = []
    for i in range(3):
        n_i = many(np.kron(np.diag(I3[i]), I2))
        holes.append(2 - 0.5 * np.trace(D.conj().T @ n_i @ D).real)
    return energies, np.sqrt(np.diag(gram)), product, np.array(holes)


def hole_road(levels):
    """Real 3 x 3 hole problem: energies and ground coefficients."""
    h = -np.diag(levels) - 0.5 * (np.ones((3, 3)) - I3)
    energies, vectors = np.linalg.eigh(h)
    a = vectors[:, 0] * np.sign(vectors[:, 0].sum())
    assert np.all(a > 0)
    return energies, a


def G_formula(a, k=1.0, g_s=2.0):
    others = np.array([a[1] * a[2], a[2] * a[0], a[0] * a[1]])
    return 4 * k * others + g_s * (1 - 2 * a**2)


def attach_signs(magnitudes, product):
    """Signed G: only the smallest magnitude can be negative."""
    G = magnitudes.copy()
    if product > 0:
        G[np.argmin(G)] *= -1
    return G


def invert(G):
    """Coefficients, their squared norm, V and Delta in units of lambda."""
    a = (G.sum() - G) / np.sqrt(8 * G.sum())
    gx, gy, gz = -G[0], G[1], G[2]
    V = gx / (gz + gy) + gy / (gz - gx)
    Delta = gx / (gz + gy) + gz / (gy - gx) - V / 2
    return a, np.sum(a**2), V, Delta


def splittings(levels):
    return levels[0] - levels[1], 0.5 * (levels[0] + levels[1]) - levels[2]


# Random ligand fields: full comparison of the two roads
rng = np.random.default_rng(7)
sign_count = {1: 0, -1: 0}
for trial in range(150):
    levels = rng.uniform(-1, 1, 3) * rng.choice([0.5, 3.0])
    energies, size, product, holes = electron_road(levels)
    hole_energies, a = hole_road(levels)
    assert np.allclose(energies, np.repeat(hole_energies, 2)
                       + 2 * levels.sum(), atol=1e-9)
    assert np.allclose(holes, a**2, atol=1e-9)
    G_direct = 2 * a.sum() * (a.sum() - 2 * a)
    assert np.allclose(size, np.abs(G_direct), atol=1e-7)
    assert abs(product + np.prod(G_direct)) < 1e-8
    # From here on only the five-electron g values are used
    G = attach_signs(size, product)
    T = G.sum()
    assert abs(np.sum(G**2) + T**2 - 8 * T) < 1e-6
    a_back, norm, V, Delta = invert(G)
    assert np.allclose(a_back**2, holes, atol=1e-6)
    assert np.allclose([V, Delta], splittings(levels), atol=1e-5)
    E_back = -G / (T - G)
    assert np.allclose(E_back - E_back.mean(), levels - levels.mean(),
                       atol=1e-5)
    # Wrong sign of the smallest g value
    wrong = attach_signs(size, -product)
    m = size.min()
    s = size.sum() - m
    assert s > 4
    expected = (m * (s - 4) / (2 * (s + m)) if product > 0
                else -m * (s - 4) / (2 * (s - m)))
    assert abs(invert(wrong)[1] - 1 - expected) < 1e-6
    sign_count[1 if product > 0 else -1] += 1
    # General orbital reduction and spin g factor
    k, g_s = rng.uniform(0.7, 1.1), rng.uniform(1.9, 2.1)
    _, size_k, product_k, _ = electron_road(levels, k, g_s)
    G_k = G_formula(a, k, g_s)
    assert np.allclose(size_k, np.abs(G_k), atol=1e-7)
    assert abs(product_k + np.prod(G_k)) < 1e-8
assert min(sign_count.values()) > 10


def show(label, values, unit="", digits=4):
    text = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


def taylor_signs(G):
    return np.array([-G[0], G[1], G[2]])


# Worked example
levels = np.array([4.0, 2.0, 0.0])
lam = 400.0
energies, size, product, holes = electron_road(levels)
hole_energies, a = hole_road(levels)
G = attach_signs(size, product)
assert product > 0 and np.argmin(size) == 0
field = 1e-4
for i, m in enumerate(moments(1.0, 2.0)):
    w = np.linalg.eigvalsh(hamiltonian(levels) + field * m)
    assert abs((w[1] - w[0]) / field - size[i]) < 1e-6

show("Input E_yz, E_zx, E_xy", levels, "lambda", 1)
show("Input V, Delta", splittings(levels), "lambda", 1)
show("Hole energies of the three doublets", hole_energies, "lambda")
show("Coefficients a, b, c", a)
show("Sum S = a+b+c", a.sum())
show("Hole populations yz, zx, xy (five electrons)", holes)
show("g_x, g_y, g_z (Taylor signs)", taylor_signs(G))
show("Product g_x g_y g_z", product)
show("T = g_z+g_y-g_x", G.sum())
show("Sum of squared g values", np.sum(G**2))
a_back, norm, V, Delta = invert(G)
show("Recovered a, b, c", a_back)
show("Recovered N^2", norm)
show("Recovered V, Delta", [V, Delta], "lambda")
show("Input lambda for conversion", lam, "cm^-1", 0)
show("Recovered V, Delta converted", [V * lam, Delta * lam], "cm^-1", 0)

wrong = attach_signs(size, -product)
_, norm_w, V_w, D_w = invert(wrong)
show("Wrong sign of g_x: N^2", norm_w)
show("Wrong sign of g_x: V, Delta", [V_w, D_w], "lambda")

rounded = np.round(G, 2)
_, norm_r, V_r, D_r = invert(rounded)
show("g rounded to two decimals", taylor_signs(rounded), "", 2)
show("Rounded g: N^2", norm_r)
show("Rounded g: V, Delta", [V_r, D_r], "lambda")

g_free = abs(physical_constants["electron g factor"][0])
show("Free-electron g factor", g_free, "", 6)
for name, k, g_s in (("k=0.9, g_s=2", 0.9, 2.0),
                     ("k=1, g_s free electron", 1.0, g_free)):
    _, size_k, product_k, _ = electron_road(levels, k, g_s)
    G_k = attach_signs(size_k, product_k)
    _, norm_k, V_k, D_k = invert(G_k)
    show(f"{name}: g_x, g_y, g_z", taylor_signs(G_k))
    show(f"{name}: apparent N^2", norm_k)
    show(f"{name}: apparent V, Delta", [V_k, D_k], "lambda")

# Nearly octahedral example and the octahedral limit
near = np.array([0.6, 0.2, 0.0])
_, size_n, product_n, _ = electron_road(near)
_, a_n = hole_road(near)
assert product_n < 0
G_n = attach_signs(size_n, product_n)
_, norm_n, V_n, D_n = invert(G_n)
show("Near octahedral E_yz, E_zx, E_xy", near, "lambda", 1)
show("Near octahedral a, b, c", a_n)
show("Near octahedral g_x, g_y, g_z", taylor_signs(G_n))
show("Near octahedral product of g values", product_n)
show("Near octahedral N^2", norm_n)
show("Near octahedral recovered V, Delta", [V_n, D_n], "lambda")
show("Near octahedral, wrong sign: N^2",
     invert(attach_signs(size_n, -product_n))[1])
_, size_o, product_o, _ = electron_road(np.zeros(3))
assert np.allclose(size_o, 2) and abs(product_o + 8) < 1e-9
show("Octahedral |g|", size_o)
show("Octahedral product of g values", product_o)
print(f"Random fields with positive / negative product: "
      f"{sign_count[1]} / {sign_count[-1]}")
print("no test failed")
```

It prints:

```
Input E_yz, E_zx, E_xy: 4.0, 2.0, 0.0 lambda
Input V, Delta: 2.0, 3.0 lambda
Hole energies of the three doublets: -4.2053, -1.9473, 0.1526 lambda
Coefficients a, b, c: 0.9576, 0.2497, 0.1435
Sum S = a+b+c: 1.3508
Hole populations yz, zx, xy (five electrons): 0.9171, 0.0623, 0.0206
g_x, g_y, g_z (Taylor signs): 1.5249, 2.3005, 2.8739
Product g_x g_y g_z: 10.0819
T = g_z+g_y-g_x: 3.6496
Sum of squared g values: 15.8772
Recovered a, b, c: 0.9576, 0.2497, 0.1435
Recovered N^2: 1.0000
Recovered V, Delta: 2.0000, 3.0000 lambda
Input lambda for conversion: 400 cm^-1
Recovered V, Delta converted: 800, 1200 cm^-1
Wrong sign of g_x: N^2: 1.1337
Wrong sign of g_x: V, Delta: 0.2283, 0.3424 lambda
g rounded to two decimals: 1.52, 2.30, 2.87
Rounded g: N^2: 0.9986
Rounded g: V, Delta: 1.9977, 2.9746 lambda
Free-electron g factor: 2.002319
k=0.9, g_s=2: g_x, g_y, g_z: 1.5392, 2.2455, 2.7783
k=0.9, g_s=2: apparent N^2: 0.9783
k=0.9, g_s=2: apparent V, Delta: 2.1187, 3.1806 lambda
k=1, g_s free electron: g_x, g_y, g_z: 1.5268, 2.3026, 2.8762
k=1, g_s free electron: apparent N^2: 1.0009
k=1, g_s free electron: apparent V, Delta: 2.0013, 3.0019 lambda
Near octahedral E_yz, E_zx, E_xy: 0.6, 0.2, 0.0 lambda
Near octahedral a, b, c: 0.7050, 0.5299, 0.4713
Near octahedral g_x, g_y, g_z: -1.0107, 2.2061, 2.6057
Near octahedral product of g values: -5.8099
Near octahedral N^2: 1.0000
Near octahedral recovered V, Delta: 0.4000, 0.4000 lambda
Near octahedral, wrong sign: N^2: 0.8921
Octahedral |g|: 2.0000, 2.0000, 2.0000
Octahedral product of g values: -8.0000
Random fields with positive / negative product: 60 / 90
no test failed
```
